**Largest common tilt of close-packed chains on a surface**

The program tests the relation $\theta^*=\arccos(A_c/A_s)$, where $A_c$ is the area of a chain perpendicular to its axis, $A_s$ is the surface area per molecule and $\theta^*$ is the largest common tilt from the normal. It asserts the footprint law by tracing the edges of an irregular prism to the surface, and it finds the same tilt by a root search on projected lattice vectors. A point-by-point count asserts that rectangular chains leave voids below the limit, cover the sampled points once at the limit and overlap at 38 degrees. Further assertions cover the limits for round rods, the sensitivities to both areas and the height of an explicit carbon zigzag. For areas of 0.184 and 0.216 nm², the output gives a tilt of about 31.6 degrees, with roughly 31.1 to 32.1 degrees allowed by rounding of the inputs. On an exactly triangular surface lattice, round rods stop at about 26.4 degrees at best, so on that lattice the estimate depends on the shape of the chains. The output also sizes the effects of heating by 100 K and of 5 % missing molecules, using rough expansivities and an even spread of the remaining molecules.

## Numerical check

```python
"""Tilt of close-packed alkanethiol chains on a surface.

Result under test: parallel straight chains of perpendicular area A_c, with
surface area A_s per molecule, can tilt from the normal by at most
    theta = arccos(A_c / A_s).
The limit is reached if the chain sections tile the projected lattice.
Lengths are in nm, areas in nm^2; angles are in radians until printed.
"""
import numpy as np
from scipy.optimize import brentq

A_c, A_s = 0.184, 0.216
n_carbon, bond, bond_angle = 18, 0.153, np.radians(112.0)
heating, expand_chain, expand_gold = 100.0, 3.0e-4, 2.8e-5
missing = 0.05
deg = np.degrees


def tilt_formula(chain_area, site_area):
    return np.arccos(chain_area / site_area)


def frame(theta, phi):
    """Chain axis and two unit vectors perpendicular to it."""
    axis = np.array([np.sin(theta) * np.cos(phi),
                     np.sin(theta) * np.sin(phi), np.cos(theta)])
    e1 = np.array([np.cos(theta) * np.cos(phi),
                   np.cos(theta) * np.sin(phi), -np.sin(theta)])
    e2 = np.array([-np.sin(phi), np.cos(phi), 0.0])
    return axis, e1, e2


def polygon_area(x, y):
    return 0.5 * abs(np.dot(x, np.roll(y, -1)) - np.dot(y, np.roll(x, -1)))


def lattice_vectors(site_area):
    a = np.sqrt(2 * site_area / np.sqrt(3))
    return (np.array([a, 0.0, 0.0]),
            np.array([a / 2, a * np.sqrt(3) / 2, 0.0]))


def projected_cell(theta, phi, site_area):
    """Area of the surface cell seen along the chain axis."""
    axis = frame(theta, phi)[0]
    v1, v2 = [v - np.dot(v, axis) * axis for v in lattice_vectors(site_area)]
    return np.linalg.norm(np.cross(v1, v2))


def tilt_numeric(chain_area, site_area, phi=0.4):
    return brentq(lambda t: projected_cell(t, phi, site_area) - chain_area,
                  0.0, 1.5, xtol=1e-13)


theta = tilt_formula(A_c, A_s)
ratio = A_c / A_s
spacing = np.sqrt(2 * A_s / np.sqrt(3))

# Footprint of an irregular prism, traced along its edges to the surface.
px = np.array([0.20, 0.05, -0.17, -0.22, 0.03])
py = np.array([0.02, 0.21, 0.11, -0.13, -0.19])
for t in (0.2, theta, 1.0):
    for phi in (0.0, 0.7, 2.1):
        axis, e1, e2 = frame(t, phi)
        edge = np.outer(px, e1) + np.outer(py, e2)
        hit = edge - np.outer(edge[:, 2] / axis[2], axis)
        traced = polygon_area(hit[:, 0], hit[:, 1])
        assert abs(traced - polygon_area(px, py) / np.cos(t)) < 1e-12

# Tilt from projected lattice vectors, for several azimuths and areas.
for phi in (0.0, 0.3, 1.2):
    assert abs(tilt_numeric(A_c, A_s, phi) - theta) < 1e-9
assert abs(tilt_numeric(0.19, 0.25) - tilt_formula(0.19, 0.25)) < 1e-9

# Point-by-point count of rectangular chains covering the surface.
side_across = spacing * np.sqrt(3) / 2
side_along = A_c / side_across


def coverage(t, n=400):
    v1, v2 = lattice_vectors(A_s)
    s = (np.arange(n) + 0.5) / n
    s1, s2 = np.meshgrid(s, s, indexing="ij")
    _, e1, e2 = frame(t, 0.0)
    count = np.zeros((n, n), dtype=int)
    for i in range(-3, 4):
        for j in range(-3, 4):
            u = (s1 - i) * np.dot(v1, e1) + (s2 - j) * np.dot(v2, e1)
            v = (s1 - i) * np.dot(v1, e2) + (s2 - j) * np.dot(v2, e2)
            count += ((abs(u) < side_along / 2)
                      & (abs(v) < side_across / 2))
    return count


for t in (0.0, np.radians(20.0)):
    cover = coverage(t)
    # Tolerance is set by the finite grid of surface points.
    assert cover.max() == 1
    assert abs(np.mean(cover == 0) - (1 - ratio / np.cos(t))) < 0.005
at_limit = coverage(theta)
assert at_limit.min() == 1 and at_limit.max() == 1
beyond = coverage(np.radians(38.0))
assert beyond.max() > 1
assert abs(beyond.mean() - ratio / np.cos(np.radians(38.0))) < 0.005

# Round rods: contact found from all projected lattice distances.
diameter = np.sqrt(2 * A_c / np.sqrt(3))
b1, b2 = lattice_vectors(A_s)
sites = np.array([i * b1 + j * b2 for i in range(-3, 4)
                  for j in range(-3, 4) if (i, j) != (0, 0)])


def rod_limit(phi):
    def gap(t):
        axis = frame(t, phi)[0]
        flat = sites - np.outer(sites @ axis, axis)
        return np.linalg.norm(flat, axis=1).min() - diameter
    return brentq(gap, 0.0, 1.4, xtol=1e-12)


rod_near = np.arccos(np.sqrt(ratio))
rod_mid = np.arccos(np.sqrt((4 * ratio - 1) / 3))
assert abs(rod_limit(0.0) - rod_near) < 1e-8
assert abs(rod_limit(np.pi / 6) - rod_mid) < 1e-8
scan = [rod_limit(p) for p in np.linspace(0, np.pi / 3, 61)]
assert max(scan) <= rod_mid + 1e-8 and rod_mid < theta

# Sensitivities from differences of the numerical tilt.
slope_c = -1 / (A_s * np.sin(theta))
slope_s = np.cos(theta) / (A_s * np.sin(theta))
h = 1e-5
diff_c = (tilt_numeric(A_c + h, A_s) - tilt_numeric(A_c - h, A_s)) / (2 * h)
diff_s = (tilt_numeric(A_c, A_s + h) - tilt_numeric(A_c, A_s - h)) / (2 * h)
assert abs(diff_c / slope_c - 1) < 1e-5
assert abs(diff_s / slope_s - 1) < 1e-5

# Height of an explicit zigzag chain, turned about its own axis.
rise = bond * np.sin(bond_angle / 2)
offset = bond * np.cos(bond_angle / 2)
length = (n_carbon - 1) * rise
height = length * np.cos(theta)
twist_change = offset * np.sin(theta)
index = np.arange(n_carbon)
zigzag = np.where(index % 2 == 0, -offset / 2, offset / 2)
axis, e1, e2 = frame(theta, 0.0)
heights = []
for twist in np.linspace(0, 2 * np.pi, 360, endpoint=False):
    side = np.cos(twist) * e1 + np.sin(twist) * e2
    atoms = np.outer(index * rise, axis) + np.outer(zigzag, side)
    heights.append(atoms[-1, 2] - atoms[0, 2])
bonds = np.diff(atoms, axis=0)
assert np.allclose(np.linalg.norm(bonds, axis=1), bond)
cos_angle = -np.dot(bonds[0], bonds[1]) / bond**2
assert abs(np.arccos(cos_angle) - bond_angle) < 1e-10
assert abs(np.mean(heights) - height) < 1e-10
assert abs(max(heights) - height - twist_change) < 1e-10

# Size of neglected effects.
half = 0.0005
low = tilt_formula(A_c + half, A_s - half)
high = tilt_formula(A_c - half, A_s + half)
hot_c = A_c * (1 + expand_chain * heating)
hot_s = A_s * (1 + expand_gold * heating)
hot = tilt_formula(hot_c, hot_s)
sparse = tilt_formula(A_c, A_s / (1 - missing))
assert low < theta < high and hot < theta < sparse

print(f"Chain cross-section A_c: {A_c:.3f} nm^2")
print(f"Surface area per molecule A_s: {A_s:.3f} nm^2")
print(f"Ratio A_c/A_s = cos(theta): {ratio:.4f}")
print(f"Tilt from the normal: {deg(theta):.2f} degrees")
print(f"Tilt from the normal: {theta:.4f} rad")
print(f"Sine of the tilt: {np.sin(theta):.4f}")
print(f"Free area fraction, upright chains: {100*(1-ratio):.1f} %")
print(f"Free area fraction at 20 degrees, formula: "
      f"{100*(1-ratio/np.cos(np.radians(20))):.1f} %")
print(f"Free area fraction at 20 degrees, counted: "
      f"{100*np.mean(cover == 0):.1f} %")
print(f"Mean coverage at 38 degrees, counted: {beyond.mean():.3f}")
print(f"Triangular-lattice spacing: {spacing:.4f} nm")
print(f"Tiling section, side along tilt: {side_along:.4f} nm")
print(f"Tiling section, side across tilt: {side_across:.4f} nm")
print(f"Round-rod diameter: {diameter:.4f} nm")
print(f"Round-rod limit, towards neighbour: {deg(rod_near):.2f} degrees")
print(f"Round-rod limit, between neighbours: {deg(rod_mid):.2f} degrees")
print(f"Tilt change per +0.001 nm^2 in A_c: "
      f"{deg(slope_c)*0.001:.3f} degrees")
print(f"Tilt change per +0.001 nm^2 in A_s: "
      f"{deg(slope_s)*0.001:.3f} degrees")
print(f"Rounding half-width of each area: {half:.4f} nm^2")
print(f"Lowest tilt within rounding: {deg(low):.2f} degrees")
print(f"Highest tilt within rounding: {deg(high):.2f} degrees")
print(f"Carbon atoms per chain: {n_carbon}")
print(f"Bond length (rough): {bond:.3f} nm")
print(f"Bond angle (rough): {deg(bond_angle):.0f} degrees")
print(f"Axial rise per bond: {rise:.4f} nm")
print(f"Axial carbon span: {length:.3f} nm")
print(f"Mean height of carbon span: {height:.3f} nm")
print(f"Zigzag offset: {offset:.4f} nm")
print(f"Largest height change by twist: {twist_change:.3f} nm")
print(f"Heating: {heating:.0f} K")
print(f"Chain area expansivity (rough): {expand_chain:.1e} 1/K")
print(f"Gold area expansivity (rough): {expand_gold:.1e} 1/K")
print(f"Heated chain area: {hot_c:.4f} nm^2")
print(f"Heated area per molecule: {hot_s:.4f} nm^2")
print(f"Tilt after heating: {deg(hot):.2f} degrees")
print(f"Tilt change by heating: {deg(hot-theta):.2f} degrees")
print(f"Missing molecules: {100*missing:.0f} %")
print(f"Area per molecule, evenly spread: {A_s/(1-missing):.4f} nm^2")
print(f"Tilt limit with missing molecules: {deg(sparse):.2f} degrees")
print("checks complete")
```

Running it gives:

```
Chain cross-section A_c: 0.184 nm^2
Surface area per molecule A_s: 0.216 nm^2
Ratio A_c/A_s = cos(theta): 0.8519
Tilt from the normal: 31.59 degrees
Tilt from the normal: 0.5513 rad
Sine of the tilt: 0.5238
Free area fraction, upright chains: 14.8 %
Free area fraction at 20 degrees, formula: 9.3 %
Free area fraction at 20 degrees, counted: 9.2 %
Mean coverage at 38 degrees, counted: 1.080
Triangular-lattice spacing: 0.4994 nm
Tiling section, side along tilt: 0.4254 nm
Tiling section, side across tilt: 0.4325 nm
Round-rod diameter: 0.4609 nm
Round-rod limit, towards neighbour: 22.64 degrees
Round-rod limit, between neighbours: 26.39 degrees
Tilt change per +0.001 nm^2 in A_c: -0.506 degrees
Tilt change per +0.001 nm^2 in A_s: 0.431 degrees
Rounding half-width of each area: 0.0005 nm^2
Lowest tilt within rounding: 31.11 degrees
Highest tilt within rounding: 32.05 degrees
Carbon atoms per chain: 18
Bond length (rough): 0.153 nm
Bond angle (rough): 112 degrees
Axial rise per bond: 0.1268 nm
Axial carbon span: 2.156 nm
Mean height of carbon span: 1.837 nm
Zigzag offset: 0.0856 nm
Largest height change by twist: 0.045 nm
Heating: 100 K
Chain area expansivity (rough): 3.0e-04 1/K
Gold area expansivity (rough): 2.8e-05 1/K
Heated chain area: 0.1895 nm^2
Heated area per molecule: 0.2166 nm^2
Tilt after heating: 28.96 degrees
Tilt change by heating: -2.63 degrees
Missing molecules: 5 %
Area per molecule, evenly spread: 0.2274 nm^2
Tilt limit with missing molecules: 35.98 degrees
checks complete
```
